# Why conductivity plus thermopower cancels the Fermi level, and what remains: test program

```python
"""
Result under test: for nondegenerate electrons
    Q = ln(sigma / (S/cm)) + e|S|/kB
does not depend on the chemical potential mu.  For a sharp mobility edge Em,
Q0 = ln(sigma_m) + 1.  A smooth Gaussian fluctuation V of the edge (rms s)
changes it by dQ = -(s/kT)^2/2 to second order, whatever the geometry.
Symbols: sigma conductivity, S thermopower, x = (Em-mu)/kT, u = s/kT,
w = local current density along the field divided by its mean.
The film is a periodic cubic network; each bond carries the local laws.
These assume that electrons exchange energy with the lattice well within the
correlation length of V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

KB = const.k / const.e            # eV/K


def minus_df(y):
    """-df/dy of the Fermi function, y = (E-mu)/kT."""
    return 0.25 / np.cosh(0.5 * y) ** 2


def q_homogeneous(x, r):
    """ln sigma and e|S|/kB by quadrature, sigma(E) = ((E-Em)/kT)^r."""
    s0 = quad(lambda t: t**r * minus_df(t + x), 0, 60,
              epsabs=0, epsrel=1e-10, limit=300)[0]
    s1 = quad(lambda t: t**r * (t + x) * minus_df(t + x), 0, 60,
              epsabs=0, epsrel=1e-10, limit=300)[0]
    return np.log(s0), s1 / s0


# ---------- homogeneous film: cancellation and its limits ----------
r_test = 1.5
ln_a, th_a = q_homogeneous(12.0, r_test)
ln_b, th_b = q_homogeneous(16.0, r_test)
q_power = np.log(gamma(r_test + 1)) + r_test + 1
assert abs(ln_a - ln_b - 4) < 1e-4
assert abs(ln_a + th_a - q_power) < 1e-4
assert abs(ln_b + th_b - q_power) < 1e-5
print(f"power 1.5, x=12: ln sigma {ln_a:.4f}, e|S|/kB {th_a:.4f}")
print(f"power 1.5, x=16: ln sigma {ln_b:.4f}, e|S|/kB {th_b:.4f}")
print(f"power 1.5: Q = {ln_a+th_a:.5f}, {ln_b+th_b:.5f};"
      f" formula {q_power:.5f}")
for x in (-2.0, 0.0, 3.0, 6.0):
    q_num = sum(q_homogeneous(x, 0))
    q_formula = np.exp(x) * np.log1p(np.exp(-x))
    assert abs(q_num - q_formula) < 1e-7
    print(f"step edge, x={x:4.1f}: Q - ln sigma_m = {q_num:.5f}")
assert abs(q_num - 1 + np.exp(-x) / 2) < np.exp(-2 * x)

# electrons and holes together, energies in kT
gap_t, x_t = 20.0, 7.0
sig_e = quad(minus_df, x_t, x_t + 60, epsabs=0)[0]
sig_h = quad(minus_df, x_t - gap_t - 60, x_t - gap_t, epsabs=0)[0]
first = (quad(lambda y: y * minus_df(y), x_t, x_t + 60, epsabs=0)[0]
         + quad(lambda y: y * minus_df(y), x_t - gap_t - 60,
                x_t - gap_t, epsabs=0)[0])
p_h = sig_h / (sig_e + sig_h)
dq_bip = np.log(sig_e + sig_h) + first / (sig_e + sig_h) - 1
dq_bip_formula = -np.log(1 - p_h) - p_h * (gap_t + 2)
assert abs(dq_bip - dq_bip_formula) < 1e-3
print(f"bipolar test: hole share {p_h:.5f}, dQ {dq_bip:.4f},"
      f" formula {dq_bip_formula:.4f}")


# ---------- smeared edge without potential fluctuations ----------
def smeared(kT, width):
    """Q - ln sigma_m and Var(E)/kT^2 for a logistic sigma(E)."""
    a = width / kT

    def moment(n):
        def integrand(y):
            return y**n * np.exp(-y) / (1 + np.exp(-y / a))
        return sum(quad(integrand, lo, hi, epsabs=1e-13, epsrel=1e-11,
                        limit=300)[0] for lo, hi in ((-40, 0), (0, 60)))
    m0, m1, m2 = moment(0), moment(1), moment(2)
    return np.log(m0) + m1 / m0, m2 / m0 - (m1 / m0) ** 2


kT300 = KB * 300
width = 0.010                     # eV
q_sm, var_sm = smeared(kT300, width)
pa = np.pi * width / kT300
assert abs(q_sm - np.log(pa / np.sin(pa)) - pa / np.tan(pa)) < 1e-7
b0, db = 1 / kT300, 0.02
slope = (smeared(1 / (b0 + db), width)[0]
         - smeared(1 / (b0 - db), width)[0]) / (2 * db)
eq_sm = kT300 * (var_sm - 1)
assert abs(-slope - eq_sm) < 1e-5
print(f"smeared edge {1e3*width:.0f} meV, 300 K: dQ {q_sm-1:.4f},"
      f" E_Q {1e3*eq_sm:.2f} meV")


# ---------- random network ----------
def bond(field, axis):
    return 0.5 * (field + np.roll(field, -1, axis))


def normalise(field):
    """Zero mean and unit rms on the bonds along the applied field."""
    field = field - field.mean()
    return field / bond(field, 0).std()


def random_field(n, lengths, seed):
    """Gaussian field, correlation exp(-r^2/(2 l^2)), l in cells."""
    noise = np.random.default_rng(seed).standard_normal((n, n, n))
    k = 2 * np.pi * np.fft.fftfreq(n)
    fx, fy, fz = (np.exp(-(k * l) ** 2 / 4) for l in lengths)
    filt = fx[:, None, None] * fy[None, :, None] * fz[None, None, :]
    return normalise(np.fft.ifftn(np.fft.fftn(noise) * filt).real)


def solve_current(g, source, tol=1e-9):
    """Divergence-free current for a driving current on the x bonds."""
    def operator(phi):
        out = np.zeros_like(phi)
        for a in range(3):
            flux = g[a] * (np.roll(phi, -1, a) - phi)
            out += np.roll(flux, 1, a) - flux
        return out
    diag = sum(g[a] + np.roll(g[a], 1, a) for a in range(3))
    res = np.roll(source, 1, 0) - source
    phi = np.zeros_like(res)
    z = res / diag
    step = z.copy()
    rz = np.vdot(res, z)
    target = rz * tol**2
    for _ in range(5000):
        if rz <= target:
            break
        ap = operator(step)
        alpha = rz / np.vdot(step, ap)
        phi += alpha * step
        res -= alpha * ap
        z = res / diag
        rz_new = np.vdot(res, z)
        step = z + (rz_new / rz) * step
        rz = rz_new
    else:
        raise RuntimeError("network solver did not converge")
    return source - g[0] * (np.roll(phi, -1, 0) - phi)


def boltzmann_network(field, u):
    """ln(sigma_eff/sigma_flat), <V w>/kT and w."""
    g = [np.exp(-u * bond(field, a)) for a in range(3)]
    jx = solve_current(g, g[0])
    w = jx / jx.mean()
    return np.log(jx.mean()), u * (bond(field, 0) * w).mean(), w


# weak fluctuations: three geometries, odd orders removed with +-V
u_weak = 0.1
for name, lengths in (("isotropic", (3, 3, 3)), ("layers", (1.5, 5, 5)),
                      ("columns", (6, 2, 2))):
    f = random_field(24, lengths, 5)
    plus, minus = boltzmann_network(f, u_weak), boltzmann_network(-f, u_weak)
    c_sig = (plus[0] + minus[0]) / (2 * u_weak**2)
    c_th = (plus[1] + minus[1]) / (2 * u_weak**2)
    assert abs(c_sig + c_th + 0.5) < 0.01
    print(f"weak, {name}: ln sigma {c_sig:.4f} u^2, e|S|/kB {c_th:.4f}"
          f" u^2, sum {c_sig+c_th:.4f}")

# entropy bound where the current nowhere flows backwards
ln_s, th, w = boltzmann_network(random_field(24, (3, 3, 3), 6), 0.3)
assert w.min() > 0
bound = -(w * np.log(w)).mean()
assert ln_s + th <= bound < 0
print(f"u=0.3: dQ {ln_s+th:.5f}, bound {bound:.5f}, min w {w.min():.3f}")

# ---------- worked example: n-type a-Si:H, rough parameters ----------
sigma_m, s_rms, corr_nm = 150.0, 0.050, 5.0     # S/cm, eV, nm
temps = np.array([300.0, 350.0, 400.0, 450.0])
films = {"A": (0.30, 2e-4), "B": (0.40, 4e-4)}  # eV at 300 K, eV/K
n_grid, corr_cells, seeds = 32, 3, (11, 12, 13)
betas = 1 / (KB * temps)
q0 = np.log(sigma_m) + 1
u300 = s_rms / kT300

# Gaussian layers in series and in parallel at full strength
z, wt = np.polynomial.hermite_e.hermegauss(80)
wt = wt / wt.sum()
q_series = -np.log(wt @ np.exp(u300 * z)) + u300 * (wt @ z)
boltz = wt * np.exp(-u300 * z)
q_parallel = np.log(boltz.sum()) + u300 * (boltz @ z) / boltz.sum()
assert abs(q_series + u300**2 / 2) < 1e-8
assert abs(q_parallel + u300**2 / 2) < 1e-8
print(f"sigma_m {sigma_m:.0f} S/cm, s {1e3*s_rms:.0f} meV,"
      f" correlation length {corr_nm:.0f} nm")
print(f"cell {corr_nm/corr_cells:.3f} nm, box"
      f" {n_grid*corr_nm/corr_cells:.1f} nm, samples {len(seeds)}")
print(f"300 K: kT {1e3*kT300:.3f} meV, u {u300:.4f}; Q0 {q0:.4f}")
print(f"series dQ {q_series:.4f}, parallel dQ {q_parallel:.4f}")

fields = [random_field(n_grid, (corr_cells,) * 3, sd) for sd in seeds]


def film_point(field, kT, depth):
    """ln sigma, e|S|/kB, w and direct Seebeck data, Fermi statistics."""
    y = [(depth + s_rms * bond(field, a)) / kT for a in range(3)]
    g = [sigma_m / (1 + np.exp(v)) for v in y]
    th_loc = y[0] + (1 + np.exp(y[0])) * np.log1p(np.exp(-y[0]))
    jx = solve_current(g, g[0])
    planes = jx.mean(axis=(1, 2))
    assert np.ptp(planes) < 1e-4 * planes.mean()
    w_loc = jx / jx.mean()
    return np.log(jx.mean()), (th_loc * w_loc).mean(), w_loc, g, th_loc


results = {}
for name, (depth300, shift) in films.items():
    data = np.zeros((len(seeds), len(temps), 2))
    for i, f in enumerate(fields):
        for j, T in enumerate(temps):
            depth = depth300 + shift * (T - 300)
            out = film_point(f, KB * T, depth)
            data[i, j] = out[:2]
            if name == "A" and i == 0 and j == 0:
                # voltage that stops the net x current in a uniform temperature
                # gradient along x, with no mean transverse field
                jt = solve_current(out[3], out[3][0] * out[4])
                th_direct = jt.mean() / np.exp(out[0])
                assert abs(th_direct / out[1] - 1) < 1e-5
                print(f"e|S|/kB: zero net x current {th_direct:.6f},"
                      f" current-weighted {out[1]:.6f}")
                back_bonds = (out[2] < 0).mean()
                back_flow = -np.minimum(out[2], 0).mean()
    results[name] = data
    mean = data.mean(axis=0)
    for T, (ls, th) in zip(temps, mean):
        d = depth300 + shift * (T - 300)
        print(f"film {name} {T:.0f} K: Em-mu {d:.3f} eV, sigma"
              f" {np.exp(ls):.3e} S/cm, |S| {1e6*KB*th:.1f} uV/K,"
              f" Q {ls+th:.4f}")
    e_sig = -np.polyfit(betas, mean[:, 0], 1)[0]
    e_th = np.polyfit(betas, mean[:, 1], 1)[0]
    fit = np.polyfit(betas, mean.sum(axis=1), 1)
    each = [-np.polyfit(betas, d.sum(axis=1), 1)[0] for d in data]
    err = np.std(each, ddof=1) / np.sqrt(len(seeds))
    assert fit[1] > q0
    print(f"film {name} fits: E_sigma {1e3*e_sig:.1f}, E_S {1e3*e_th:.1f},"
          f" E_Q {-1e3*fit[0]:.1f} +- {1e3*err:.1f} meV,"
          f" intercept {fit[1]:.3f}")

q_a, q_b = (results[k].sum(axis=2) for k in "AB")
assert np.max(np.abs(q_a - q_b)) < 5e-3
assert np.all(q_a < q0) and np.all(q_b < q0)
print(f"largest |Q_A - Q_B| {np.max(np.abs(q_a-q_b)):.2e}")
dln = results["A"][:, 0, 0].mean() - results["B"][:, 0, 0].mean()
print(f"300 K: ln(sigma_A/sigma_B) {dln:.4f}")
x_b = films["B"][0] / kT300
part_s = results["B"][:, 0, 0].mean() - np.log(sigma_m) + x_b
part_t = results["B"][:, 0, 1].mean() - x_b - 1
print(f"film B 300 K: dQ {part_s+part_t:.4f} = {part_s:.4f} (ln sigma)"
      f" + {part_t:.4f} (e|S|/kB)")
for j in (0, -1):
    deficit = q0 - q_b[:, j].mean()
    sem = q_b[:, j].std(ddof=1) / np.sqrt(len(seeds))
    s_est = KB * temps[j] * np.sqrt(2 * deficit)
    print(f"{temps[j]:.0f} K: Q0-Q {deficit:.4f} +- {sem:.4f}, weak law"
          f" {(s_rms*betas[j])**2/2:.4f}, s from Q {1e3*s_est:.1f} meV")
weak_fit = np.polyfit(betas, q0 - (s_rms * betas) ** 2 / 2, 1)
print(f"weak law fitted: E_Q {-1e3*weak_fit[0]:.1f} meV,"
      f" intercept {weak_fit[1]:.3f}")
print(f"weak law local E_Q: 300 K {1e3*s_rms**2*betas[0]:.1f},"
      f" 450 K {1e3*s_rms**2*betas[-1]:.1f} meV")
print(f"300 K backflow: {100*back_bonds:.2f} % of bonds,"
      f" {100*back_flow:.3f} % of net current")

# grid error: the same field on a grid twice as coarse
fine = sum(boltzmann_network(fields[0], u300)[:2])
coarse = sum(boltzmann_network(normalise(fields[0][::2, ::2, ::2]),
                               u300)[:2])
assert abs(fine - coarse) < 0.2
print(f"grid check 300 K: dQ fine {fine:.4f}, coarse {coarse:.4f}")

# ---------- rough size of some other effects ----------
kT450 = KB * 450
depth_a = films["A"][0] + 150 * films["A"][1]
depth_b = films["B"][0] + 150 * films["B"][1]
x_valley = (depth_a - 3 * s_rms) / kT450
print(f"degeneracy in a -3s valley, film A 450 K: dQ"
      f" {np.exp(x_valley)*np.log1p(np.exp(-x_valley))-1:.4f}")
gap = 1.7                         # eV, rough mobility gap
ratio = np.exp((2 * (depth_b + 3 * s_rms) - gap) / kT450)
p_hill = ratio / (1 + ratio)
dq_hole = -np.log1p(-p_hill) - p_hill * (gap / kT450 + 2)
print(f"holes on a +3s hill, film B 450 K, gap {gap:.1f} eV:"
      f" share {p_hill:.1e}, dQ {dq_hole:.1e}")
curvature = np.sqrt(3) * s_rms * const.e / (corr_nm * 1e-9) ** 2
hw = const.hbar * np.sqrt(curvature / const.m_e) / const.e
print(f"tunnelling, free mass, rms curvature, 300 K: hbar*omega {1e3*hw:.1f} meV,"
      f" rate correction {(hw/kT300)**2/24:.4f}")
kappa = 1.0                       # W/(m K), rough
sig_valley = 100 * sigma_m * np.exp(-x_valley)
zt = sig_valley * (KB * (x_valley + 1)) ** 2 * 450 / kappa
print(f"thermoelectric feedback in that valley: sigma S^2 T/kappa"
      f" {zt:.4f} at kappa {kappa:.0f} W/(m K)")
print("tests ok")
```

Running it gives:

```
power 1.5, x=12: ln sigma -11.7153, e|S|/kB 14.5000
power 1.5, x=16: ln sigma -15.7153, e|S|/kB 18.5000
power 1.5: Q = 2.78468, 2.78468; formula 2.78468
step edge, x=-2.0: Q - ln sigma_m = 0.28785
step edge, x= 0.0: Q - ln sigma_m = 0.69315
step edge, x= 3.0: Q - ln sigma_m = 0.97590
step edge, x= 6.0: Q - ln sigma_m = 0.99876
bipolar test: hole share 0.00247, dQ -0.0524, formula -0.0520
smeared edge 10 meV, 300 K: dQ -0.2892, E_Q 17.59 meV
weak, isotropic: ln sigma 0.2067 u^2, e|S|/kB -0.7065 u^2, sum -0.4998
weak, layers: ln sigma -0.2019 u^2, e|S|/kB -0.2975 u^2, sum -0.4994
weak, columns: ln sigma 0.4309 u^2, e|S|/kB -0.9306 u^2, sum -0.4997
u=0.3: dQ -0.04438, bound -0.02332, min w 0.481
sigma_m 150 S/cm, s 50 meV, correlation length 5 nm
cell 1.667 nm, box 53.3 nm, samples 3
300 K: kT 25.852 meV, u 1.9341; Q0 6.0106
series dQ -1.8703, parallel dQ -1.8703
e|S|/kB: zero net x current 10.727891, current-weighted 10.727891
film A 300 K: Em-mu 0.300 eV, sigma 2.318e-03 S/cm, |S| 911.7 uV/K, Q 4.5129
film A 350 K: Em-mu 0.310 eV, sigma 7.709e-03 S/cm, |S| 837.5 uV/K, Q 4.8531
film A 400 K: Em-mu 0.320 eV, sigma 1.915e-02 S/cm, |S| 779.7 uV/K, Q 5.0923
film A 450 K: Em-mu 0.330 eV, sigma 3.905e-02 S/cm, |S| 733.2 uV/K, Q 5.2661
film A fits: E_sigma 219.0, E_S 160.4, E_Q 58.5 +- 4.8 meV, intercept 6.785
film B 300 K: Em-mu 0.400 eV, sigma 4.845e-05 S/cm, |S| 1245.0 uV/K, Q 4.5126
film B 350 K: Em-mu 0.420 eV, sigma 2.010e-04 S/cm, |S| 1151.7 uV/K, Q 4.8526
film B 400 K: Em-mu 0.440 eV, sigma 5.892e-04 S/cm, |S| 1079.6 uV/K, Q 5.0917
film B 450 K: Em-mu 0.460 eV, sigma 1.368e-03 S/cm, |S| 1022.0 uV/K, Q 5.2654
film B fits: E_sigma 259.0, E_S 200.5, E_Q 58.5 +- 4.8 meV, intercept 6.783
largest |Q_A - Q_B| 8.13e-04
300 K: ln(sigma_A/sigma_B) 3.8681
film B 300 K: dQ -1.4981 = 0.5271 (ln sigma) + -2.0251 (e|S|/kB)
300 K: Q0-Q 1.4981 +- 0.1022, weak law 1.8703, s from Q 44.7 meV
450 K: Q0-Q 0.7452 +- 0.0413, weak law 0.8313, s from Q 47.3 meV
weak law fitted: E_Q 80.9 meV, intercept 7.289
weak law local E_Q: 300 K 96.7, 450 K 64.5 meV
300 K backflow: 0.00 % of bonds, -0.000 % of net current
grid check 300 K: dQ fine -1.2992, coarse -1.2924
degeneracy in a -3s valley, film A 450 K: dQ -0.0048
holes on a +3s hill, film B 450 K, gap 1.7 eV: share 4.2e-06, dQ -1.9e-04
tunnelling, free mass, rms curvature, 300 K: hbar*omega 16.2 meV, rate correction 0.0165
thermoelectric feedback in that valley: sigma S^2 T/kappa 0.0154 at kappa 1 W/(m K)
tests ok
```
